# Why a Self-Limiting Deposition Cycle Can Leave Less Than One Monolayer: a numerical check

```python
"""Self-limiting precursor uptake need not give one crystal monolayer per cycle.

Result under test: a precursor M L_n on a surface with OH density s and room
for a ligand density l binds at most N = min(s, (s + l)/n) metals per area,
provided that every molecule reacts with at least one OH.
If water leaves a ligand density R, each survivor also costing b hydroxyls,
the crowded surface binds N = (s + l - (1 + b) R)/n, with R = (1 - f) l.
Random filling of a chain with nearest-neighbour blocking gives the coverage
(1 - exp(-2 v))/2, v = q (1 - exp(-t)), where q is the reactive fraction and
t the mean number of arrivals per site. Lengths in nm, densities in nm^-2.
"""
import numpy as np
from scipy.optimize import linprog

rng = np.random.default_rng(12345)

# Round model parameters
a = 0.50          # cubic lattice constant, nm
n = 4             # ligands per precursor molecule
d = 0.50          # ligand width, nm
s = 4.0           # hydroxyl density, nm^-2
f = 0.80          # fraction of ligands removed by the water pulse
b = 1.0           # hydroxyls lost per surviving ligand


def ligand_limit(width):
    return 2 / (np.sqrt(3) * width**2)


def uptake_bound(oh, room, ligands):
    return min(oh, (oh + room) / ligands)


def fixed_mode_uptake(oh, room, ligands, x):
    return min(oh / x, room / (ligands - x))


def optimized_uptake(oh, room, ligands):
    """Best mixture of molecules that exchange 1, 2, ..., n ligands."""
    x = np.arange(1, ligands + 1)
    res = linprog(-np.ones(ligands), A_ub=np.array([x, ligands - x]),
                  b_ub=[oh, room], method="highs")
    assert res.status == 0
    return res.x.sum(), float((ligands - x) @ res.x)


def chain_coverage(q, t):
    return (1 - np.exp(-2 * q * (1 - np.exp(-t)))) / 2


def fill(sequence, neighbours):
    """Irreversible adsorption in the given order of arrivals."""
    blocked = [False] * len(neighbours)
    occupied = np.zeros(len(neighbours), dtype=bool)
    for site in sequence:
        if not blocked[site]:
            occupied[site] = True
            blocked[site] = True
            for other in neighbours[site]:
                blocked[other] = True
    return occupied


# Crystal yardstick, checked by counting a face-centred cubic metal lattice
plane_density = 2 / a**2
spacing = a / 2
volume_density = 4 / a**3
cells = 6
grid = np.array([(i, j, k) for i in range(2 * cells)
                 for j in range(2 * cells) for k in range(2 * cells)
                 if (i + j + k) % 2 == 0])
heights = np.unique(grid[:, 2]) * a / 2
in_plane = np.sum(grid[:, 2] == 0)
assert np.isclose(in_plane / (cells * a)**2, plane_density)
assert np.isclose(len(grid) / (cells * a)**3, volume_density)
assert np.allclose(np.diff(heights), spacing)

# Ligand density, checked by counting a hexagonal lattice inside a disc
l = ligand_limit(d)
i, j = np.meshgrid(np.arange(-150, 151), np.arange(-150, 151))
px, py = d * (i + j / 2), d * np.sqrt(3) / 2 * j
disc_radius = 100 * d
counted = np.sum(px**2 + py**2 < disc_radius**2) / (np.pi * disc_radius**2)
assert abs(counted / l - 1) < 0.005      # edge effect of a finite disc

# One binding mode: load molecules on a finite patch until one resource ends
patch = 10000.0
for x in (1, 2, 3):
    oh_left, room_left, loaded = int(s * patch), int(l * patch), 0
    while oh_left >= x and room_left >= n - x:
        oh_left -= x
        room_left -= n - x
        loaded += 1
    assert abs(loaded / patch - fixed_mode_uptake(s, l, n, x)) < 2 / patch

# Mixed binding modes, x = 1 to n: closed bound against linear programming
site_limited = crowding_limited = 0
for _ in range(150):
    oh, room = rng.uniform(0.5, 9), rng.uniform(0.5, 20)
    ligands = int(rng.integers(2, 7))
    best, _added = optimized_uptake(oh, room, ligands)
    assert abs(best - uptake_bound(oh, room, ligands)) < 1e-6
    if oh < (oh + room) / ligands:
        site_limited += 1
    else:
        crowding_limited += 1
assert site_limited > 10 and crowding_limited > 10

# Ligand width that would allow a full plane when every metal site has an OH
full_plane_width = np.sqrt(2 / (np.sqrt(3) * (n - 1) * plane_density))
for factor, reaches in ((0.99, True), (1.01, False)):
    best, _added = optimized_uptake(
        plane_density, ligand_limit(factor * full_plane_width), n)
    assert (best > plane_density - 1e-6) == reaches


# Surviving ligands: follow successive cycles
def follow_cycles(removed, cost, cycles=8):
    surviving, history = 0.0, []
    for _ in range(cycles):
        metal, added = optimized_uptake(s - cost * surviving,
                                        l - surviving, n)
        history.append(metal)
        surviving = (1 - removed) * (surviving + added)
    return history


def residual_uptake(removed, cost):
    return (s + l - (1 + cost) * (1 - removed) * l) / n


for removed in (0.5, 0.65, 0.8, 1.0):
    for cost in (0.0, 0.5, 1.0):
        history = follow_cycles(removed, cost)
        assert abs(history[0] - uptake_bound(s, l, n)) < 1e-6
        assert np.allclose(history[1:], residual_uptake(removed, cost),
                           atol=1e-6)

# Chain law against random arrivals, repeated hits included
length = 100000
ring = [((k - 1) % length, (k + 1) % length) for k in range(length)]
largest_chain_error = 0.0
for q in (0.5, 1.0):
    reactive = rng.random(length) < q
    for t in (1.0, 3.0, 10.0):
        hits = rng.integers(0, length, rng.poisson(t * length))
        hits = hits[reactive[hits]]
        simulated = fill(hits.tolist(), ring).mean()
        error = abs(simulated - chain_coverage(q, t))
        largest_chain_error = max(largest_chain_error, error)
assert largest_chain_error < 0.006       # sampling noise of a finite chain

# Random filling of the square metal net of the (100) plane
net_spacing = a / np.sqrt(2)
side = 200
rows, cols = np.divmod(np.arange(side * side), side)
shells = (0.30, 0.45, 0.60)
net = {}
blocked_count = {}
largest_standard_error = 0.0
for shell in shells:
    offsets = [(u, v) for u in range(-3, 4) for v in range(-3, 4)
               if 0 < net_spacing * np.hypot(u, v) < shell]
    blocked_count[shell] = len(offsets)
    if offsets:
        table = np.stack([((rows + u) % side) * side + (cols + v) % side
                          for u, v in offsets], axis=1).tolist()
    else:
        table = [[] for _ in range(side * side)]
    for q in (1.0, s / plane_density):
        runs = []
        for _ in range(4):
            reactive = rng.random(side * side) < q
            order = rng.permutation(np.flatnonzero(reactive))
            occupied = fill(order.tolist(), table).reshape(side, side)
            near = np.zeros((side, side), dtype=int)
            for u, v in offsets:
                near += np.roll(occupied, (u, v), axis=(0, 1))
            open_site = reactive.reshape(side, side) & ~occupied & (near == 0)
            assert not np.any(occupied & (near > 0))   # no overlaps
            assert not np.any(open_site)               # uptake has ended
            runs.append(occupied.mean())
        net[shell, q] = np.mean(runs)
        largest_standard_error = max(largest_standard_error,
                                     np.std(runs, ddof=1) / 2)
half = s / plane_density
assert net[0.30, 1.0] == 1.0
assert abs(net[0.30, half] - half) < 0.01
for q in (1.0, half):
    assert net[0.30, q] > net[0.45, q] > net[0.60, q]
for shell in shells:
    assert net[shell, 1.0] > net[shell, half]

# Worked example
N = uptake_bound(s, l, n)
R = (1 - f) * l
N_res = residual_uptake(f, b)
print(f"lattice constant a = {a:.2f} nm, ligands per molecule n = {n}")
print(f"ligand width d = {d:.2f} nm, OH density s = {s:.2f} nm^-2")
print(f"metal density of (100) plane = {plane_density:.2f} nm^-2")
print(f"plane spacing = {spacing:.3f} nm")
print(f"metal density of the bulk = {volume_density:.1f} nm^-3")
print(f"ligand density limit l = {l:.3f} nm^-2")
for x in (1, 2, 3):
    value = fixed_mode_uptake(s, l, n, x)
    print(f"x = {x}: site limit {s / x:.3f}, crowding limit "
          f"{l / (n - x):.3f}, uptake {value:.3f} nm^-2, "
          f"coverage {value / plane_density:.3f}")
print(f"upper bound, mixed x: N = {N:.3f} nm^-2, mean x = {s / N:.3f}")
print(f"coverage at the bound = {N / plane_density:.3f}")
print(f"thickness per cycle at the bound = {N / volume_density:.4f} nm")
print(f"cycles per monolayer equivalent = {plane_density / N:.2f}")
print(f"largest d for a full plane at s = {plane_density:.1f} nm^-2: "
      f"{full_plane_width:.3f} nm")
for width in (0.30, 0.40, 0.50, 0.60):
    room = ligand_limit(width)
    value = uptake_bound(s, room, n)
    print(f"d = {width:.2f} nm, s = {s:.1f} nm^-2: l = {room:.3f}, "
          f"N = {value:.3f} nm^-2, coverage {value / plane_density:.3f}")
for oh in (2.0, 4.0, 8.0):
    value = uptake_bound(oh, l, n)
    print(f"s = {oh:.1f} nm^-2, d = {d:.2f} nm: N = {value:.3f} nm^-2, "
          f"coverage {value / plane_density:.3f}")
print(f"ligand fraction removed f = {f:.2f}, OH cost b = {b:.1f}")
print(f"surviving ligands R = {R:.3f} nm^-2")
print(f"OH left = {s - b * R:.3f} nm^-2, ligand room left = "
      f"{l - R:.3f} nm^-2")
print("uptake in cycles 1, 2, 3 = "
      + ", ".join(f"{v:.3f}" for v in follow_cycles(f, b, 3)) + " nm^-2")
print(f"coverage per cycle with survivors = {N_res / plane_density:.3f}")
print(f"thickness per cycle with survivors = "
      f"{N_res / volume_density:.4f} nm")
print(f"cycles per monolayer equivalent with survivors = "
      f"{plane_density / N_res:.2f}")
for t in (1, 3, 6, 12):
    print(f"chain, t = {t} arrivals per site: coverage "
          f"{chain_coverage(1.0, t):.5f} (q = 1), "
          f"{chain_coverage(0.5, t):.5f} (q = 0.5)")
print(f"largest chain error, simulation - law = {largest_chain_error:.4f}")
print(f"square net spacing = {net_spacing:.4f} nm")
for shell in shells:
    print(f"net, shell {shell:.2f} nm, {blocked_count[shell]} neighbours "
          f"blocked: coverage {net[shell, 1.0]:.3f} (q = 1), "
          f"{net[shell, half]:.3f} (q = {half:.1f})")
print(f"largest standard error on the net = {largest_standard_error:.4f}")
print("success")
```

It prints:

```
lattice constant a = 0.50 nm, ligands per molecule n = 4
ligand width d = 0.50 nm, OH density s = 4.00 nm^-2
metal density of (100) plane = 8.00 nm^-2
plane spacing = 0.250 nm
metal density of the bulk = 32.0 nm^-3
ligand density limit l = 4.619 nm^-2
x = 1: site limit 4.000, crowding limit 1.540, uptake 1.540 nm^-2, coverage 0.192
x = 2: site limit 2.000, crowding limit 2.309, uptake 2.000 nm^-2, coverage 0.250
x = 3: site limit 1.333, crowding limit 4.619, uptake 1.333 nm^-2, coverage 0.167
upper bound, mixed x: N = 2.155 nm^-2, mean x = 1.856
coverage at the bound = 0.269
thickness per cycle at the bound = 0.0673 nm
cycles per monolayer equivalent = 3.71
largest d for a full plane at s = 8.0 nm^-2: 0.219 nm
d = 0.30 nm, s = 4.0 nm^-2: l = 12.830, N = 4.000 nm^-2, coverage 0.500
d = 0.40 nm, s = 4.0 nm^-2: l = 7.217, N = 2.804 nm^-2, coverage 0.351
d = 0.50 nm, s = 4.0 nm^-2: l = 4.619, N = 2.155 nm^-2, coverage 0.269
d = 0.60 nm, s = 4.0 nm^-2: l = 3.208, N = 1.802 nm^-2, coverage 0.225
s = 2.0 nm^-2, d = 0.50 nm: N = 1.655 nm^-2, coverage 0.207
s = 4.0 nm^-2, d = 0.50 nm: N = 2.155 nm^-2, coverage 0.269
s = 8.0 nm^-2, d = 0.50 nm: N = 3.155 nm^-2, coverage 0.394
ligand fraction removed f = 0.80, OH cost b = 1.0
surviving ligands R = 0.924 nm^-2
OH left = 3.076 nm^-2, ligand room left = 3.695 nm^-2
uptake in cycles 1, 2, 3 = 2.155, 1.693, 1.693 nm^-2
coverage per cycle with survivors = 0.212
thickness per cycle with survivors = 0.0529 nm
cycles per monolayer equivalent with survivors = 4.73
chain, t = 1 arrivals per site: coverage 0.35877 (q = 1), 0.23427 (q = 0.5)
chain, t = 3 arrivals per site: coverage 0.42525 (q = 1), 0.30667 (q = 0.5)
chain, t = 6 arrivals per site: coverage 0.43200 (q = 1), 0.31560 (q = 0.5)
chain, t = 12 arrivals per site: coverage 0.43233 (q = 1), 0.31606 (q = 0.5)
largest chain error, simulation - law = 0.0009
square net spacing = 0.3536 nm
net, shell 0.30 nm, 0 neighbours blocked: coverage 1.000 (q = 1), 0.498 (q = 0.5)
net, shell 0.45 nm, 4 neighbours blocked: coverage 0.364 (q = 1), 0.255 (q = 0.5)
net, shell 0.60 nm, 8 neighbours blocked: coverage 0.187 (q = 1), 0.159 (q = 0.5)
largest standard error on the net = 0.0008
success
```
